# Space-group symmetry of Wannier electron-phonon couplings, and its count for honeycomb p_z orbitals: test program

```python
"""
Result under test: the space-group transformation of electron-phonon matrix
elements between symmetry-adapted Wannier functions,
  g_mn^{ka}(Re,Rp) = <w_m,0 | dV/du_{ka,Rp} | w_n,Re>
    = sum D*_m'm S_ba D_n'n g_m'n'^{k'b}(S Re + T_n - T_m, S Rp + T_k - T_m),
and the number of independent short-range constants for p_z orbitals on the
honeycomb lattice with the same species on both sublattices.
S: rotation part; D: orbital representation; T_s: lattice vector by which the
image of home site s is shifted from the home site of its new sublattice.
A site is a tuple (sublattice, r1, r2); a triple is (orbital i, orbital j,
moved atom c). Lengths in angstrom, energies in eV.
"""
import itertools
import numpy as np

A_LAT = 2.5
DEPTH = 30.0
LATT = A_LAT * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
TAU3 = np.array([[0, 0], [1, 1]])      # three times the fractional positions


def position(site):
    return (TAU3[site[0]] / 3 + np.array(site[1:])) @ LATT


def unit(start, end):
    d = position(end) - position(start)
    return np.append(d / np.linalg.norm(d), 0.0)


def couplings(L, n, axes, alpha, beta, height, substrate=0.0, alpha_right=None):
    """Matrix elements by quadrature in an L x L supercell, n points per cell
    edge. Index order: moved sublattice, direction, then (s, r1, r2, orbital)
    for the left and for the right Wannier function."""
    steps = np.arange(n * L) / n
    f1, f2 = np.meshgrid(steps, steps, indexing="ij")
    xy = np.stack([f1.ravel(), f2.ravel()], axis=1) @ LATT
    dz = A_LAT / n
    nz = int(np.ceil(4.0 / dz))
    z = dz * np.arange(-nz, nz + 1)
    weight = abs(np.linalg.det(LATT)) / n**2 * dz
    images = [L * np.array(p) @ LATT
              for p in itertools.product((-1, 0, 1), repeat=2)]
    sites = list(itertools.product(range(2), range(L), range(L)))

    def planar(center, expo, axis=2):
        total = np.zeros(len(xy))
        for shift in images:
            d = xy - center - shift
            gauss = np.exp(-expo * (d**2).sum(axis=1))
            total += gauss * d[:, axis] if axis < 2 else gauss
        return total

    def orbitals(expo):
        rows = []
        for site in sites:
            for axis in axes:
                zpart = np.exp(-expo * z**2) * (z if axis == 2 else 1.0)
                rows.append(np.outer(planar(position(site), expo, axis),
                                     zpart).ravel())
        phi = np.array(rows)
        val, vec = np.linalg.eigh(phi @ phi.T * weight)
        assert val[0] > 1e-6
        return phi, (vec / np.sqrt(val)) @ vec.T

    def atom(center, z0=0.0):
        return height * np.outer(planar(center, beta),
                                 np.exp(-beta * (z - z0)**2))

    def potential(rho):
        return -DEPTH * rho / (1 + rho)

    left, x_left = orbitals(alpha)
    right, x_right = (left, x_left) if alpha_right is None else orbitals(alpha_right)
    rho = height * np.outer(sum(planar(position(s), beta) for s in sites),
                            np.exp(-beta * z**2))
    rho = rho + substrate * np.exp(-(z + 1.5)**2)[None, :]
    h = 0.002
    out = np.zeros((2, 3, len(left), len(right)))
    for kappa in range(2):
        home = position((kappa, 0, 0))
        rest = rho - atom(home)
        for a in range(3):
            def moved(t):
                u = np.zeros(3)
                u[a] = t
                return potential(rest + atom(home + u[:2], u[2]))
            dv = (8 * (moved(h) - moved(-h)) - moved(2 * h) + moved(-2 * h)) / (12 * h)
            raw = (left * dv.ravel()) @ right.T * weight
            out[kappa, a] = x_left @ raw @ x_right.T
    block = (2, L, L, len(axes))
    return out.reshape((2, 3) + block + block)


def element(M, triple):
    """Vector <i| dV/du_c |j> for p_z orbitals."""
    L = M.shape[3]
    i, j, c = triple
    return M[c[0], :, i[0], (i[1] - c[1]) % L, (i[2] - c[2]) % L, 0,
             j[0], (j[1] - c[1]) % L, (j[2] - c[2]) % L, 0]


# ---------------------------------------------------------- symmetry group
def image(op, site):
    M, v3, _ = op
    f3 = M @ (TAU3[site[0]] + 3 * np.array(site[1:])) + v3
    for s in range(2):
        if np.all((f3 - TAU3[s]) % 3 == 0):
            r = (f3 - TAU3[s]) // 3
            return (s, int(r[0]), int(r[1]))
    return None


def cartesian(op):
    S = np.zeros((3, 3))
    S[:2, :2] = LATT.T @ op[0] @ np.linalg.inv(LATT.T)
    S[2, 2] = op[2]
    return S


metric = np.array([[2, 1], [1, 2]])
group = []
for entries in itertools.product((-1, 0, 1), repeat=4):
    mat = np.array(entries).reshape(2, 2)
    if np.array_equal(mat.T @ metric @ mat, metric):
        for v3 in TAU3:
            for sigma in (1, -1):
                op = (mat, v3, sigma)
                if all(image(op, (s, 0, 0)) is not None for s in range(2)):
                    group.append(op)
assert len(group) == 24
polar_group = [op for op in group if op[2] == 1]

# ------------------------------- general law, full p shell (D equals S here)
L = 3
M = couplings(L, 12, (0, 1, 2), 2.5, 1.5, 1.0)
g = np.zeros((L, L, L, L, 2, 3, 2, 3, 2, 3))
for e1, e2, p1, p2 in itertools.product(range(L), repeat=4):
    g[e1, e2, p1, p2] = M[:, :, :, -p1 % L, -p2 % L, :,
                          :, (e1 - p1) % L, (e2 - p2) % L, :]


def bloch(k, q):
    r = np.arange(L)
    ph = [np.exp(2j * np.pi * x * r / L) for x in (*k, *q)]
    return np.einsum("abcd...,a,b,c,d->...", g, *ph)


def rotate_back(S, block):
    return np.einsum("ba,yx,byw,wv->axv", S, S, block, S)


law_error = no_shift_error = bloch_error = 0.0
k0, q0 = np.array([1, 0]), np.array([1, 2])
g_k0 = bloch(k0, q0)
for op in group:
    S = cartesian(op)
    new = [image(op, (s, 0, 0)) for s in range(2)]
    T = [np.array(x[1:]) for x in new]
    inv_t = np.rint(np.linalg.inv(op[0]).T).astype(int)
    k1, q1 = inv_t @ k0, inv_t @ q0
    g_k1 = bloch(k1, q1)
    for c, m, n in itertools.product(range(2), repeat=3):
        pick = (new[c][0], slice(None), new[m][0], slice(None), new[n][0], slice(None))
        phase = np.exp(-2j * np.pi / L * (k1 @ (T[n] - T[m]) + q1 @ (T[c] - T[m])))
        diff = g_k0[c, :, m, :, n, :] - phase * rotate_back(S, g_k1[pick])
        bloch_error = max(bloch_error, abs(diff).max())
        for e1, e2, p1, p2 in itertools.product(range(L), repeat=4):
            here = g[e1, e2, p1, p2][c, :, m, :, n, :]
            re, rp = op[0] @ [e1, e2], op[0] @ [p1, p2]
            for shifted in (True, False):
                a = (re + shifted * (T[n] - T[m])) % L
                b = (rp + shifted * (T[c] - T[m])) % L
                there = g[a[0], a[1], b[0], b[1]][pick]
                err = abs(here - rotate_back(S, there)).max()
                if shifted:
                    law_error = max(law_error, err)
                else:
                    no_shift_error = max(no_shift_error, err)
largest = abs(g).max()
assert law_error < 1e-7 * largest
assert bloch_error < 1e-6 * largest
assert no_shift_error > 1e-2 * largest     # the shifts T are essential


# ------------------------------------------------ families of short triples
def neighbours(site):
    s, r1, r2 = site
    d = -1 if s == 0 else 1
    return [(1 - s, r1, r2), (1 - s, r1 + d, r2), (1 - s, r1, r2 + d)]


families = {"self": [], "on-site": [], "bond": [], "three-centre": []}
for i in [(0, 0, 0), (1, 0, 0)]:
    families["self"].append((i, i, i))
    for j in neighbours(i):
        families["on-site"].append((i, i, j))
        families["bond"] += [(i, j, i), (i, j, j)]
        outer = [c for c in neighbours(i) if c != j]
        outer += [c for c in neighbours(j) if c != i]
        families["three-centre"] += [(i, j, c) for c in outer]
short = families["self"] + families["on-site"] + families["bond"]
everything = short + families["three-centre"]


def home(triple):
    _, r1, r2 = triple[0]
    return tuple((s, a - r1, b - r2) for s, a, b in triple)


def count(triples, ops, hermitian=True):
    """Trace of the projector on invariant real coupling vectors (p_z)."""
    total = 0.0
    for op in ops:
        tr = np.trace(cartesian(op))
        for t in triples:
            i, j, c = (image(op, x) for x in t)
            total += tr * (home((i, j, c)) == t)
            if hermitian:
                total += tr * (home((j, i, c)) == t)
    total /= len(ops) * (2 if hermitian else 1)
    assert abs(total - round(total)) < 1e-9
    return round(total)


# --------- counts from the definition: rank over randomly varied models
rng = np.random.default_rng(7)


def sampled_ranks(kind):
    rows_short, rows_all = [], []
    for _ in range(14):
        alpha, beta = rng.uniform(1.2, 2.2), rng.uniform(0.9, 2.2)
        height = rng.uniform(0.4, 2.5)
        sub = rng.uniform(0.3, 2.0) if kind == "polar" else 0.0
        right = rng.uniform(1.2, 2.2) if kind == "unequal" else None
        mat = couplings(3, 12, (2,), alpha, beta, height, sub, right)
        rows_short.append(np.concatenate([element(mat, t) for t in short]))
        rows_all.append(np.concatenate([element(mat, t) for t in everything]))
    ranks = []
    for rows in (rows_short, rows_all):
        sv = np.linalg.svd(np.array(rows), compute_uv=False)
        ranks.append(int((sv > 1e-8 * sv[0]).sum()))
    return ranks


settings = {"free": (group, True), "polar": (polar_group, True),
            "unequal": (group, False)}
ranks = {}
for kind, (ops, herm) in settings.items():
    ranks[kind] = sampled_ranks(kind)
    expected = [count(short, ops, herm), count(everything, ops, herm)]
    assert ranks[kind] == expected, (kind, ranks[kind], expected)
assert count(short, group) == 2

# -------------------------------------------------------- worked example
ALPHA, BETA, HEIGHT = 1.5, 1.5, 1.0
ref = couplings(6, 12, (2,), ALPHA, BETA, HEIGHT)
site_a, site_b, site_c = (0, 0, 0), (1, 0, 0), (1, -1, 0)


def constants_of(mat):
    e = unit(site_a, site_b)
    return np.array([element(mat, (site_a, site_b, site_a)) @ e,
                     element(mat, (site_a, site_a, site_b)) @ e])


gamma, eta = constants_of(ref)
for i, j, c in short:                      # all 60 components from two numbers
    if i == j == c:
        model = np.zeros(3)
    elif i == j:
        model = eta * unit(i, c)
    else:
        model = gamma * unit(c, j if c == i else i)
    assert np.allclose(element(ref, (i, j, c)), model, atol=1e-7)

small_cell = constants_of(couplings(4, 12, (2,), ALPHA, BETA, HEIGHT))
coarse = constants_of(couplings(3, 12, (2,), ALPHA, BETA, HEIGHT))
fine = constants_of(couplings(3, 18, (2,), ALPHA, BETA, HEIGHT))
cell_change = abs(small_cell / np.array([gamma, eta]) - 1).max()
grid_change = abs(coarse / fine - 1).max()
assert cell_change < 1e-2 and grid_change < 1e-6


def rigid_sum(i, j):
    return sum(element(ref, (i, j, c))
               for c in itertools.product(range(2), range(6), range(6)))


rigid_nn = np.linalg.norm(rigid_sum(site_a, site_b))
rigid_second = np.linalg.norm(rigid_sum(site_a, (0, 1, 0)))
assert rigid_nn < 1e-7 and rigid_second > 1e-3

three = element(ref, (site_a, site_b, site_c))
e_par = unit(site_a, site_c)
e_perp = np.array([-e_par[1], e_par[0], 0.0])


# Bloch form of the two-constant model against the sum of computed elements
def shell_sum(triples, m, n, kappa, k, q):
    total = np.zeros(3, complex)
    for i, j, c in triples:
        if (i[0], j[0], c[0]) == (m, n, kappa):
            total += element(ref, (i, j, c)) * np.exp(
                2j * np.pi * (np.dot(k, j[1:]) + np.dot(q, c[1:])))
    return total


def star(p):
    return sum(unit(site_a, b) * np.exp(2j * np.pi * np.dot(p, b[1:]))
               for b in neighbours(site_a))


k, q = rng.uniform(size=2), rng.uniform(size=2)
closed = {(0, 1, 0): gamma * star(k), (0, 1, 1): -gamma * star(k + q),
          (1, 0, 0): gamma * star(-k - q), (1, 0, 1): -gamma * star(-k),
          (0, 0, 1): eta * star(q), (1, 1, 0): -eta * star(-q),
          (0, 0, 0): np.zeros(3), (1, 1, 1): np.zeros(3)}
for key, value in closed.items():
    assert np.allclose(shell_sum(short, *key, k, q), value, atol=1e-6)

K = np.array([1, -1]) / 3
zero = np.zeros(2)
at_K_short = abs(shell_sum(short, 0, 1, 0, K, zero)[:2])
at_K_more = abs(shell_sum(everything, 0, 1, 0, K, zero)[:2])
assert np.allclose(at_K_short, 1.5 * abs(gamma), atol=1e-6)
r = np.arange(6)
ph = np.exp(2j * np.pi * (r[:, None] - r[None, :]) / 3)
at_K_full = abs(np.einsum("arsuv,rs,uv->a", ref[0, :, 0, :, :, 0, 1, :, :, 0],
                          ph.conj(), ph)[:2])

# ---------------------------------------------------------------- output
print(f"lattice constant: {A_LAT:.2f} angstrom")
print(f"bond length: {np.linalg.norm(position(site_b)):.4f} angstrom")
print(f"potential depth parameter: {DEPTH:.1f} eV")
print(f"orbital exponent, p_z example only: {ALPHA:.2f} angstrom^-2")
print(f"atomic density exponent: {BETA:.2f} angstrom^-2")
print(f"atomic density height: {HEIGHT:.2f} (dimensionless)")
print(f"operations modulo translations: {len(group)}")
print(f"p-shell test, largest |g|: {largest:.3f} eV/angstrom")
print(f"p-shell test, error if shifts T are dropped: {no_shift_error:.3f} eV/angstrom")
print(f"short triples per cell: {len(short)}, components: {3 * len(short)}")
print(f"three-centre triples per cell: {len(families['three-centre'])}")
print("independent constants: free layer / no horizontal mirror / no Hermiticity")
for name, triples in families.items():
    row = [count(triples, ops, herm) for ops, herm in settings.values()]
    print(f"  {name}: {row[0]} / {row[1]} / {row[2]}")
print("ranks found numerically, same order:")
print("  short triples: " + " / ".join(str(ranks[s][0]) for s in settings))
print("  with three-centre: " + " / ".join(str(ranks[s][1]) for s in settings))
print(f"gamma (bond constant): {gamma:.4f} eV/angstrom")
print(f"eta (on-site constant): {eta:.4f} eV/angstrom")
print(f"three-centre, along i->c: {three @ e_par:.4f} eV/angstrom")
print(f"three-centre, in-plane normal to i->c: {three @ e_perp:.4f} eV/angstrom")
print(f"relative change, 4x4 against 6x6 supercell: {cell_change:.1e}")
print(f"rigid-shift sum, second neighbours: {rigid_second:.4f} eV/angstrom")
print("modulus of g_AB for moved A atom at k=K, q=0, x and y components:")
print(f"  two constants: {at_K_short[0]:.4f}, {at_K_short[1]:.4f} eV/angstrom")
print(f"  with three-centre: {at_K_more[0]:.4f}, {at_K_more[1]:.4f} eV/angstrom")
print(f"  full lattice sum: {at_K_full[0]:.4f}, {at_K_full[1]:.4f} eV/angstrom")
print("success")
```

Running it gives:

```
lattice constant: 2.50 angstrom
bond length: 1.4434 angstrom
potential depth parameter: 30.0 eV
orbital exponent, p_z example only: 1.50 angstrom^-2
atomic density exponent: 1.50 angstrom^-2
atomic density height: 1.00 (dimensionless)
operations modulo translations: 24
p-shell test, largest |g|: 2.312 eV/angstrom
p-shell test, error if shifts T are dropped: 3.569 eV/angstrom
short triples per cell: 20, components: 60
three-centre triples per cell: 24
independent constants: free layer / no horizontal mirror / no Hermiticity
  self: 0 / 1 / 0
  on-site: 1 / 2 / 1
  bond: 1 / 2 / 2
  three-centre: 2 / 3 / 4
ranks found numerically, same order:
  short triples: 2 / 5 / 3
  with three-centre: 4 / 8 / 7
gamma (bond constant): -0.7218 eV/angstrom
eta (on-site constant): 1.5576 eV/angstrom
three-centre, along i->c: -0.0786 eV/angstrom
three-centre, in-plane normal to i->c: 0.0349 eV/angstrom
relative change, 4x4 against 6x6 supercell: 1.2e-05
rigid-shift sum, second neighbours: 0.0375 eV/angstrom
modulus of g_AB for moved A atom at k=K, q=0, x and y components:
  two constants: 1.0827, 1.0827 eV/angstrom
  with three-centre: 1.1099, 1.1099 eV/angstrom
  full lattice sum: 1.0665, 1.0665 eV/angstrom
success
```
